# Normal stiffness of a sinusoidally deformed half-space and film wrinkling: a numerical check

```python
# Result under test: an elastic half-space z<0 (shear modulus mu, Poisson ratio nu)
# with surface displacement u_z = W cos(kx), u_x = U sin(kx) has normal stiffness
#   K_free = mu k/(1-nu)               if the surface carries no shear traction,
#   K_fix  = 4(1-nu) mu k/(3-4nu)      if U = 0,
# and each equals 2 mu k only for nu = 1/2 (incompressible substrate).
# Film on top: thickness h, plane-strain modulus Ebar, bending stiffness D,
# compressive force N per width; wrinkles appear at the smallest N(k).
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.optimize import minimize_scalar


def free_factor(nu):
    return 1 / (1 - nu)


def fixed_factor(nu):
    return 4 * (1 - nu) / (3 - 4 * nu)


# ---------- energy minimization in units mu = k = 1 ----------
N_BASIS = 44


def basis(x, depth, order):
    """Legendre polynomials on -depth<z<0, differentiated 'order' times in z."""
    coef = np.eye(N_BASIS)
    if order:
        coef = leg.legder(coef, order)
    return leg.legval(np.atleast_1d(x), coef).T * (2 / depth) ** order


def constrained_minimum(M, C, values):
    """Minimize c.M.c with C c = values; return c and half the energy gradient."""
    n, m = M.shape[0], C.shape[0]
    system = np.block([[2 * M, C.T], [C, np.zeros((m, m))]])
    sol = np.linalg.solve(system, np.concatenate([np.zeros(n), values]))
    return sol[:n], -sol[n:] / 2


def solve_substrate(nu, U=None, depth=20.0):
    """W = 1, clamped bottom. U=None leaves the surface free of shear.
    Returns normal traction, shear traction, tangential surface displacement."""
    x, w = leg.leggauss(70)
    w = w * depth / 2
    F, dF = basis(x, depth, 0), basis(x, depth, 1)
    zero = np.zeros_like(F)
    lam = 2 * nu / (1 - 2 * nu)
    exx, ezz = np.hstack([F, zero]), np.hstack([zero, dF])
    gam = np.hstack([dF, -F])
    M = np.zeros((2 * N_BASIS, 2 * N_BASIS))
    for weight, e in ((lam, exx + ezz), (2, exx), (2, ezz), (1, gam)):
        M += weight * e.T @ (w[:, None] * e)
    top, bottom = basis(1.0, depth, 0)[0], basis(-1.0, depth, 0)[0]
    o = np.zeros(N_BASIS)
    rows = [np.r_[o, top], np.r_[bottom, o], np.r_[o, bottom]]
    vals = [1.0, 0.0, 0.0]
    if U is not None:
        rows.append(np.r_[top, o])
        vals.append(U)
    c, force = constrained_minimum(M, np.array(rows), np.array(vals))
    shear = 0.0 if U is None else force[3]
    return force[0], shear, top @ c[:N_BASIS]


def solve_incompressible(fixed, depth=20.0):
    """Exactly divergence-free field: u_x profile is minus the slope of u_z."""
    x, w = leg.leggauss(70)
    w = w * depth / 2
    G, dG, ddG = (basis(x, depth, j) for j in range(3))
    shear = ddG + G
    M = 4 * dG.T @ (w[:, None] * dG) + shear.T @ (w[:, None] * shear)
    rows = [basis(1.0, depth, 0)[0], basis(-1.0, depth, 0)[0],
            basis(-1.0, depth, 1)[0]]
    if fixed:
        rows.append(basis(1.0, depth, 1)[0])
    vals = np.zeros(len(rows))
    vals[0] = 1
    return constrained_minimum(M, np.array(rows), vals)[1][0]


print("Stiffness / (mu k) from energy minimization, and from formula")
print("  nu      free num  free form  fixed num  fixed form")
for nu in (-0.5, 0.0, 0.3, 0.45, 0.499):
    kf, _, slip = solve_substrate(nu)
    kx, hold, _ = solve_substrate(nu, 0.0)
    assert abs(kf - free_factor(nu)) < 1e-6
    assert abs(kx - fixed_factor(nu)) < 1e-6
    assert abs(slip - (1 - 2 * nu) / (2 * (1 - nu))) < 1e-6
    assert abs(hold + 2 * (1 - 2 * nu) / (3 - 4 * nu)) < 1e-6
    gap = (1 - 2 * nu) ** 2 / ((1 - nu) * (3 - 4 * nu))
    assert abs(kx - kf - gap) < 1e-6
    assert kf < kx < 2
    special = solve_substrate(nu, -1.0)
    assert abs(special[0] - 2) < 1e-6 and abs(special[1] + 2) < 1e-6
    equal = solve_substrate(nu, 1.0)
    assert abs(equal[0] - 2 / (3 - 4 * nu)) < 1e-6
    print(f"  {nu:6.3f}  {kf:8.5f}  {free_factor(nu):8.5f}   "
          f"{kx:8.5f}   {fixed_factor(nu):8.5f}")
inc_free, inc_fix = solve_incompressible(False), solve_incompressible(True)
assert abs(inc_free - 2) < 1e-6 and abs(inc_fix - 2) < 1e-6
print(f"Exactly incompressible, numerical: free {inc_free:.5f}, "
      f"fixed {inc_fix:.5f}")

# ---------- symbolic check of the displacement field ----------
X, Z, U, W, n = sp.symbols("x z U W nu")
b = (U + W) / (3 - 4 * n)
ux = (U + b * Z) * sp.exp(Z) * sp.sin(X)
uz = (W - b * Z) * sp.exp(Z) * sp.cos(X)
lam_s = 2 * n / (1 - 2 * n)
div = sp.diff(ux, X) + sp.diff(uz, Z)
sxx = lam_s * div + 2 * sp.diff(ux, X)
szz = lam_s * div + 2 * sp.diff(uz, Z)
sxz = sp.diff(ux, Z) + sp.diff(uz, X)
assert sp.simplify(sp.diff(sxx, X) + sp.diff(sxz, Z)) == 0
assert sp.simplify(sp.diff(sxz, X) + sp.diff(szz, Z)) == 0
P = sp.simplify(szz.subs(Z, 0) / sp.cos(X))
T = sp.simplify(sxz.subs(Z, 0) / sp.sin(X))
P_form = (4 * (1 - n) * W - 2 * (1 - 2 * n) * U) / (3 - 4 * n)
T_form = (4 * (1 - n) * U - 2 * (1 - 2 * n) * W) / (3 - 4 * n)
assert sp.simplify(P - P_form) == 0 and sp.simplify(T - T_form) == 0
K_fix_s = sp.simplify(P.subs(U, 0) / W)
K_free_s = sp.simplify(P.subs(U, sp.solve(T, U)[0]) / W)
roots = [sp.solve(sp.Eq(K, 2), n) for K in (K_free_s, K_fix_s)]
assert roots == [[sp.Rational(1, 2)], [sp.Rational(1, 2)]]
print(f"nu at which K = 2 mu k: free {roots[0][0]}, fixed {roots[1][0]}")

# ---------- worked example: SnO2 film on elastomer, rough inputs ----------
E_film, nu_film, h = 200e9, 0.30, 50e-9
mu = 0.7e6
nu_dense, nu_porous = 0.499, 0.30
Ebar = E_film / (1 - nu_film ** 2)
D = Ebar * h ** 3 / 12
print(f"Film (rough): E {E_film/1e9:.0f} GPa, nu {nu_film:.2f}, "
      f"h {h*1e9:.0f} nm")
print(f"Film plane-strain modulus {Ebar/1e9:.1f} GPa, D {D:.3e} N m")
print(f"Substrate: mu {mu/1e6:.2f} MPa (rough), nu dense {nu_dense}, "
      f"porous {nu_porous}")
k10 = 2 * np.pi / 10e-6
print(f"Wavelength 10 um: k {k10*1e-6:.4f} 1/um, "
      f"2 mu k {2*mu*k10*1e-12:.4f} MPa/um")
for name, nu in (("dense", nu_dense), ("porous", nu_porous)):
    print(f"  {name}: K_free {free_factor(nu)*mu*k10*1e-12:.4f}, "
          f"K_fix {fixed_factor(nu)*mu*k10*1e-12:.4f} MPa/um")
_, hold, _ = solve_substrate(nu_porous, 0.0)
_, _, slip = solve_substrate(nu_porous)
print(f"Porous: free U/W {slip:.4f}, fixed shear T/(mu k W) {hold:.4f}")
print(f"Porous: 2 mu k too high by {100*(2/free_factor(nu_porous)-1):.1f} % "
      f"(free), {100*(2/fixed_factor(nu_porous)-1):.1f} % (fixed)")


def lowest_load(load, k_guess):
    res = minimize_scalar(lambda s: load(k_guess * np.exp(s)),
                          bounds=(-1.5, 1.7), method="bounded",
                          options={"xatol": 1e-9})
    return k_guess * np.exp(res.x), res.fun


def onset(factor):
    kappa = factor * mu
    kc = (kappa / (2 * D)) ** (1 / 3)
    Nc = 3 * D * kc ** 2
    k_num, N_num = lowest_load(lambda k: D * k ** 2 + kappa / k, 0.8 * kc)
    assert abs(k_num / kc - 1) < 1e-5 and abs(N_num / Nc - 1) < 1e-8
    assert abs(N_num / (Ebar * h) / ((k_num * h) ** 2 / 4) - 1) < 1e-4
    return kc, Nc


print("Onset of wrinkling: wavelength um, strain %, stress MPa, N_c N/m")
cases = {"2 mu k law": 2.0,
         "dense free": free_factor(nu_dense),
         "dense fixed": fixed_factor(nu_dense),
         "porous free": free_factor(nu_porous),
         "porous fixed": fixed_factor(nu_porous)}
result = {}
for name, factor in cases.items():
    kc, Nc = result[name] = onset(factor)
    print(f"  {name:13s} {2e6*np.pi/kc:7.3f} {100*Nc/(Ebar*h):8.5f} "
          f"{Nc/h/1e6:7.2f} {Nc:7.4f}")
ratio = result["2 mu k law"][1] / result["porous fixed"][1]
print(f"2 mu k law, porous fixed: critical strain too high by "
      f"{100*(ratio-1):.1f} %")


# ---------- sizes of neglected effects ----------
def bonded_load(k, nu):
    """Film may stretch; its lower face is h/2 below the midplane."""
    diag = mu * k * fixed_factor(nu)
    cross = -2 * mu * k * (1 - 2 * nu) / (3 - 4 * nu)
    membrane, offset = Ebar * h * k ** 2, k * h / 2
    U0 = (diag * offset - cross) / (diag + membrane)
    Ub = U0 - offset
    stiffness = membrane * U0 ** 2 + diag * (Ub ** 2 + 1) + 2 * cross * Ub
    return D * k ** 2 + stiffness / k ** 2


print("Neglected effects")
for name, nu in (("dense", nu_dense), ("porous", nu_porous)):
    kc, Nc = result[name + " fixed"]
    _, N_full = lowest_load(lambda k: bonded_load(k, nu), kc)
    change = N_full / Nc - 1
    assert abs(change) < 0.02
    if name == "porous":
        assert abs(N_full - Nc) < abs(N_full - result["porous free"][1])
    print(f"  {name}: film stretch and offset change N_c by "
          f"{100*change:.3f} %")
kc, Nc = result["dense fixed"]
kp = result["porous fixed"][0]
stretch = Ebar * h * kp / (mu * fixed_factor(nu_porous))
print(f"  porous: film membrane / substrate tangential stiffness "
      f"{stretch:.0f}")
G_film = E_film / (2 * (1 + nu_film))
print(f"  film transverse shear lowers bending stiffness by "
      f"{100*(kc*h)**2*Ebar/(10*G_film):.3f} %")
for part in (0.5, 1.0):
    deep = [solve_substrate(nu, 0.0, 2 * np.pi * part)[0] / fixed_factor(nu)
            - 1 for nu in (nu_dense, nu_porous)]
    assert min(deep) > 0
    print(f"  depth {part:.1f} wavelength: K_fix higher by "
          f"{100*deep[0]:.4f} % dense, {100*deep[1]:.4f} % porous")
print(f"  substrate 1 mm thick: k_c times depth {kc*1e-3:.0f}")
gamma = 0.05
print(f"  surface tension {gamma} N/m (rough, polymer-like; clean oxide can be far higher) raises N_c by "
      f"{100*gamma/Nc:.2f} %")
print(f"  substrate strain scale k_c h at amplitude h: {100*kc*h:.2f} %")
T_use, swing = 300.0, 30.0
print(f"  rubber modulus change, {swing:.0f} K about {T_use:.0f} K: "
      f"{100*swing/T_use:.0f} %")
alpha = 3e-4
cooling = Nc / (Ebar * h) / ((1 + nu_film) * alpha)
print(f"  thermal mismatch {alpha:.0e} 1/K (rough), if film takes all of it: onset after cooling by "
      f"{cooling:.2f} K")
print(f"  full mismatch load on film for {swing:.0f} K cooling / onset load at fixed mu: "
      f"{swing/cooling:.0f}")
residual = 300e6
print(f"  residual film stress {residual/1e6:.0f} MPa (rough) / onset stress: "
      f"{residual/(Nc/h):.1f}")
print("all assertions hold")
```

Running it gives:

```
Stiffness / (mu k) from energy minimization, and from formula
  nu      free num  free form  fixed num  fixed form
  -0.500   0.66667   0.66667    1.20000    1.20000
   0.000   1.00000   1.00000    1.33333    1.33333
   0.300   1.42857   1.42857    1.55556    1.55556
   0.450   1.81818   1.81818    1.83333    1.83333
   0.499   1.99601   1.99601    1.99602    1.99602
Exactly incompressible, numerical: free 2.00000, fixed 2.00000
nu at which K = 2 mu k: free 1/2, fixed 1/2
Film (rough): E 200 GPa, nu 0.30, h 50 nm
Film plane-strain modulus 219.8 GPa, D 2.289e-12 N m
Substrate: mu 0.70 MPa (rough), nu dense 0.499, porous 0.3
Wavelength 10 um: k 0.6283 1/um, 2 mu k 0.8796 MPa/um
  dense: K_free 0.8779, K_fix 0.8779 MPa/um
  porous: K_free 0.6283, K_fix 0.6842 MPa/um
Porous: free U/W 0.2857, fixed shear T/(mu k W) -0.4444
Porous: 2 mu k too high by 40.0 % (free), 28.6 % (fixed)
Onset of wrinkling: wavelength um, strain %, stress MPa, N_c N/m
  2 mu k law      9.327  0.02837   62.34  3.1172
  dense free      9.333  0.02833   62.26  3.1130
  dense fixed     9.333  0.02833   62.26  3.1130
  porous free    10.433  0.02267   49.82  2.4908
  porous fixed   10.141  0.02399   52.73  2.6363
2 mu k law, porous fixed: critical strain too high by 18.2 %
Neglected effects
  dense: film stretch and offset change N_c by 0.023 %
  porous: film stretch and offset change N_c by 0.605 %
  porous: film membrane / substrate tangential stiffness 6253
  film transverse shear lowers bending stiffness by 0.032 %
  depth 0.5 wavelength: K_fix higher by 10.8586 % dense, 4.0595 % porous
  depth 1.0 wavelength: K_fix higher by 0.0641 % dense, 0.0226 % porous
  substrate 1 mm thick: k_c times depth 673
  surface tension 0.05 N/m (rough, polymer-like; clean oxide can be far higher) raises N_c by 1.61 %
  substrate strain scale k_c h at amplitude h: 3.37 %
  rubber modulus change, 30 K about 300 K: 10 %
  thermal mismatch 3e-04 1/K (rough), if film takes all of it: onset after cooling by 0.73 K
  full mismatch load on film for 30 K cooling / onset load at fixed mu: 41
  residual film stress 300 MPa (rough) / onset stress: 4.8
all assertions hold
```
